# Bias reversal of the damping-like torque in a magnetic tunnel junction: a program that tests the result

```python
"""Damping-like torque in a magnetic tunnel junction.

Result under test: torque on the free right magnet, divided by sin(angle), is
(hbar/2e) * (Q_P - Q_AP)/2 for weak tunnelling. Q_P and Q_AP are longitudinal
spin currents (in charge-current units) along the right magnetization in the
parallel and antiparallel states. It can reverse while charge current does not.
v = mu_left - mu_right in eV; positive v sends electrons left to right.
Energies are measured from the left Fermi level. Lead mass is the electron mass.
Parameters: phi barrier height (eV), maj/mino Fermi energies above the two band
bottoms (eV), mass barrier mass ratio, d thickness (nm), drop voltage fraction
lost inside the electrodes. Spin index 0 is majority, 1 is minority.
"""
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq

C = 2 * sc.m_e * sc.e * 1e-18 / sc.hbar**2       # 1/(eV nm^2)
PREF = sc.e * sc.m_e * sc.e**2 / (4 * np.pi**2 * sc.hbar**3) * 1e-4
TO_ERG = 1e4 * sc.hbar / (2 * sc.e) * 1e3         # A/cm^2 to erg/cm^2
BASE = dict(phi=1.0, maj=4.5, mino=0.7, mass=0.4, d=1.2, drop=0.0)
ID = np.eye(2, dtype=complex)
SX = np.array([[0, 1], [1, 0]], dtype=complex)
SY = np.array([[0, -1j], [1j, 0]])
SZ = np.diag([1.0 + 0j, -1.0])


def energy_grid(v, p, n, shift=0.0):
    """Normal energy, transverse energy and weights of the bias window."""
    top, low = max(0.0, -v) + shift, min(0.0, -v) + shift
    bottom = max(-p["maj"], -v - p["maj"])
    inner = [x for x in (-p["mino"], -v - p["mino"], low) if bottom < x < top]
    cuts = sorted({bottom, top, *inner})
    u, w = np.polynomial.legendre.leggauss(n)
    u, w = (u + 1) / 2, w / 2
    ex = np.concatenate([a + (b - a) * np.sin(np.pi * u / 2)**2
                         for a, b in zip(cuts, cuts[1:])])[:, None]
    wx = np.concatenate([w * (b - a) * np.pi / 2 * np.sin(np.pi * u)
                         for a, b in zip(cuts, cuts[1:])])[:, None]
    lo, hi = np.maximum(0.0, low - ex), top - ex
    ep = lo + (hi - lo) * u[None, :]
    return ex, ep, np.sign(v) * wx * (hi - lo) * w[None, :]


def barrier_transfer(q0, slope, terms=100):
    """Transfer of (psi, psi') over unit length for psi''=(q0+slope*x)psi."""
    out = []
    for start in ((1.0, 0.0), (0.0, 1.0)):
        older = np.zeros_like(q0)
        old = np.full_like(q0, start[0])
        new = np.full_like(q0, start[1])
        value, deriv = old + new, new.copy()
        for j in range(terms):
            nxt = (q0 * old + slope * older) / ((j + 2) * (j + 1))
            value = value + nxt
            deriv = deriv + (j + 2) * nxt
            older, old, new = old, new, nxt
        out.append((value, deriv))
    return out[0][0], out[1][0], out[0][1], out[1][1]


def waves(ex, ep, v, p):
    """Lead wave numbers times d, and the barrier transfer matrix."""
    s = C * p["d"]**2
    left = [np.sqrt(s * (ex + p[b]) + 0j) for b in ("maj", "mino")]
    right = [np.sqrt(s * (ex + v + p[b]) + 0j) for b in ("maj", "mino")]
    height = p["phi"] - v * p["drop"] / 2 - ex - ep
    q0 = s * (p["mass"] * height + ep)
    slope = -s * p["mass"] * v * (1 - p["drop"])
    return left, right, barrier_transfer(q0, slope)


def transmission(kl, kr, m, r):
    a, b, c, g = m
    den = -c + 1j * a * r * kr + 1j * r * kl * (g - 1j * b * r * kr)
    return 4 * r**2 * kl.real * kr.real / abs(den)**2


def channels(v, p, n=20, shift=0.0):
    """Collinear channel currents in A/cm^2; first index is left spin."""
    ex, ep, w = energy_grid(v, p, n, shift)
    left, right, m = waves(ex, ep, v, p)
    return PREF * np.array([[np.sum(w * transmission(a, b, m, p["mass"]))
                             for b in right] for a in left])


def spin_currents(j):
    return j[0, 0] - j[1, 1], j[1, 0] - j[0, 1]


def torque(v, p, n=20, shift=0.0):
    q_p, q_ap = spin_currents(channels(v, p, n, shift))
    return (q_p - q_ap) / 2


def spin_matrix(kp, km, angle):
    mean = ((kp + km) / 2)[..., None, None]
    half = ((kp - km) / 2)[..., None, None]
    return mean * ID + half * (np.cos(angle) * SZ + np.sin(angle) * SX)


def spinor_flux(source, a_src, drain, a_drn, m, r):
    """Charge, x, y, z flux in the barrier for all waves from the source."""
    a, b, c, g = [x[..., None, None] for x in m]
    ks, kd = spin_matrix(*source, a_src), spin_matrix(*drain, a_drn)
    incoming = spin_matrix(source[0].real, source[1].real, a_src)
    w = -c * ID + 1j * a * r * kd + 1j * r * ks @ (g * ID - 1j * b * r * kd)
    inv = np.linalg.inv(w)
    rho = 4 * r**2 * inv @ incoming @ np.conj(np.swapaxes(inv, -1, -2))
    return [np.trace(s @ kd @ rho, axis1=-2, axis2=-1).real
            for s in (ID, SX, SY, SZ)]


def noncollinear(v, angle, p, n=20):
    """Charge, spin along right magnet, and in-plane torque, in A/cm^2."""
    ex, ep, w = energy_grid(v, p, n)
    left, right, m = waves(ex, ep, v, p)
    f = spinor_flux(left, 0.0, right, angle, m, p["mass"])
    q, x, _, z = [PREF * np.sum(w * part) for part in f]
    co, si = np.cos(angle), np.sin(angle)
    return np.array([q, si * x + co * z, -co * x + si * z])


def reversal(func, limit=1.5):
    """First reverse-bias zero of func; nan if there is none up to limit."""
    grid = -np.linspace(0.04, limit, 30)
    vals = [func(v) for v in grid]
    for i in range(len(grid) - 1):
        if vals[i] * vals[i + 1] < 0:
            return brentq(func, grid[i + 1], grid[i], xtol=1e-7)
    return float("nan")


# Full spinor scattering against the collinear prediction at several angles.
def angle_error(p, v=-0.3):
    j = channels(v, p)
    q_p, q_ap = spin_currents(j)
    worst = 0.0
    for ang in np.radians([30, 75, 90, 140]):
        c2, s2 = np.cos(ang / 2)**2, np.sin(ang / 2)**2
        expect = np.array([(j[0, 0] + j[1, 1]) * c2 + (j[0, 1] + j[1, 0]) * s2,
                           q_p * c2 + q_ap * s2,
                           (q_p - q_ap) / 2 * np.sin(ang)])
        diff = noncollinear(v, ang, p) - expect
        worst = max(worst, np.max(abs(diff)) / abs(expect[0]))
    return worst


err_thin = angle_error(BASE)
err_thick = angle_error({**BASE, "d": 1.8})
assert err_thin < 0.01          # neglected order is the barrier transmission
assert err_thick < 0.3 * err_thin

# Equal occupation from both sides must leave no in-plane spin current.
ex = np.array([-0.9, -0.2, 0.1, 0.4])
ep = np.array([0.0, 0.05, 0.1, 0.02])
left, right, m = waves(ex, ep, -0.5, BASE)
ahead = spinor_flux(left, 0.0, right, 1.1, m, BASE["mass"])
back = spinor_flux(right, 1.1, left, 0.0, (m[3], m[1], m[2], m[0]), BASE["mass"])
for i in (0, 1, 3):
    assert np.max(abs(ahead[i] - back[i]) / ahead[0]) < 1e-8

# Parities for identical magnets and a symmetric barrier.
for v in (0.2, 0.6):
    fp, fa = spin_currents(channels(v, BASE))
    bp, ba = spin_currents(channels(-v, BASE))
    assert abs(fp + bp) < 1e-5 * abs(fp)
    assert abs(fa - ba) < 1e-5 * abs(fp)


def left_polarization(energy, transverse, v, p):
    """Polarization from explicit scattering, summed over right spins."""
    lw, rw, mm = waves(np.array([energy - transverse]),
                       np.array([transverse]), v, p)
    t = np.array([[transmission(a, b, mm, p["mass"])[0] for b in rw] for a in lw])
    return (t[0].sum() - t[1].sum()) / t.sum()


def polarization_formula(energy, transverse, p):
    kp = np.sqrt(energy - transverse + p["maj"])
    km = np.sqrt(energy - transverse + p["mino"])
    lam2 = (p["mass"] * (p["phi"] - energy) + transverse) / p["mass"]**2
    return (kp - km) / (kp + km) * (lam2 - kp * km) / (lam2 + kp * km)


for energy, transverse in ((-0.3, 0.0), (0.0, 0.0), (0.0, 0.1), (0.4, 0.0)):
    exact = left_polarization(energy, transverse, 0.0, BASE)
    assert abs(exact - polarization_formula(energy, transverse, BASE)) < 0.01

# Reversal voltage and signs on either side.
v_star = reversal(lambda v: torque(v, BASE))
assert np.isfinite(v_star)
v_fine = reversal(lambda v: torque(v, BASE, 32))
assert abs(v_fine - v_star) < 1e-4
for v in np.linspace(v_star - 0.1, -0.05, 12):
    j = channels(v, BASE)
    assert np.all(j < 0)
    assert spin_currents(j)[0] < 0
    assert np.all(channels(-v, BASE) > 0) and torque(-v, BASE) > 0
assert torque(v_star + 0.1, BASE) < 0 < torque(v_star - 0.1, BASE)
assert noncollinear(v_star - 0.1, np.pi / 2, BASE)[2] > 0
assert noncollinear(v_star - 0.1, np.pi / 2, BASE)[0] < 0

# Energy at which the left polarization changes sign, at normal incidence.
r2 = BASE["mass"]**2
roots = np.roots([1 - 1 / r2, BASE["maj"] + BASE["mino"] + 2 * BASE["phi"] / r2,
                  BASE["maj"] * BASE["mino"] - BASE["phi"]**2 / r2])
e_formula = [x.real for x in roots if -BASE["mino"] < x.real < BASE["phi"]][0]
e_exact = brentq(lambda x: left_polarization(x, 0.0, v_star, BASE),
                 -0.3, abs(v_star))
assert abs(e_formula - e_exact) < 0.06   # formula omits field effect on decay

# Small-bias coefficients and neglected effects.
h = 0.02
plus, minus = torque(h, BASE), torque(-h, BASE)
a1, a2 = (plus - minus) / (2 * h), (plus + minus) / (2 * h**2)
kt = sc.k * 300 / sc.e
width = np.pi * kt / np.sqrt(3)          # rms width of thermal broadening
v_warm = reversal(lambda v: (torque(v, BASE, shift=width)
                             + torque(v, BASE, shift=-width)) / 2)
v_full = reversal(lambda v: noncollinear(v, np.pi / 2, BASE)[2])
coulomb = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9       # e^2 in eV nm
eps_fast, eps_static, breakdown = 3.0, 9.0, 10.0        # rough typical inputs
# Midpoint image energy, applied as a uniform lowering with sharp barrier edges.
# A position-dependent image potential rounds the edges; it can make the
# low-bias polarization negative and remove the reverse-bias zero.
image = coulomb * np.log(2) / (eps_fast * BASE["d"])
v_image = reversal(lambda v: torque(v, {**BASE, "phi": BASE["phi"] - image}))
dos = C / 2 * sum(np.sqrt(C * BASE[b]) for b in ("maj", "mino")) / (2 * np.pi**2)
screen = 1 / np.sqrt(4 * np.pi * coulomb * dos)
drop = 2 * screen / (BASE["d"] / eps_static + 2 * screen)
v_screen = reversal(lambda v: torque(v, {**BASE, "drop": drop}))
v_light = reversal(lambda v: torque(v, {**BASE, "mass": 0.3}))
v_heavy = reversal(lambda v: torque(v, {**BASE, "mass": 0.5}))
field = abs(v_star) / BASE["d"] * 10

print(f"barrier: {BASE['d']} nm, {BASE['phi']} eV, mass {BASE['mass']} m")
print(f"Fermi energy majority, minority: {BASE['maj']}, {BASE['mino']} eV")
print("V (V) | Q_P, Q_AP, torque/sin, J_P, J_AP (all 1e3 A/cm^2)")
for v in (-0.8, -0.6, -0.4, -0.2, 0.2, 0.4, 0.6, 0.8):
    j = channels(v, BASE)
    qp, qa = spin_currents(j)
    row = np.array([qp, qa, (qp - qa) / 2, j[0, 0] + j[1, 1], j[0, 1] + j[1, 0]])
    print(f"{v:+.1f} | " + ", ".join(f"{x / 1e3:.4g}" for x in row))
js = channels(v_star, BASE)
qs = spin_currents(js)
print(f"reversal voltage: {v_star:.4f} V")
print(f"quadrature shift of it: {abs(v_fine - v_star):.1e} V")
print(f"Q_P, Q_AP there: {qs[0]:.5g}, {qs[1]:.5g} A/cm^2")
print(f"J++, J+- there: {js[0, 0]:.5g}, {js[0, 1]:.5g} A/cm^2")
print(f"J-+, J-- there: {js[1, 0]:.5g}, {js[1, 1]:.5g} A/cm^2")
beyond = torque(v_star - 0.1, BASE)
print(f"0.1 V beyond: torque/sin {beyond:.4g} A/cm^2")
print(f"same torque: {beyond * TO_ERG:.3e} erg/cm^2")
print(f"small-bias a1: {a1:.4g} A/(cm^2 V)")
print(f"small-bias a2: {a2:.4g} A/(cm^2 V^2)")
print(f"quadratic estimate -a1/a2: {-a1 / a2:.3f} V")
jl = channels(0.02, BASE)
ratio = (jl[0, 0] + jl[1, 1]) / (jl[0, 1] + jl[1, 0]) - 1
print(f"low-bias magnetoresistance: {100 * ratio:.2f} %")
print(f"left polarization at E=0: {polarization_formula(0, 0, BASE):.4f}")
print(f"left polarization at E=0.4 eV: {polarization_formula(.4, 0, BASE):.4f}")
print(f"its sign-change energy, formula: {e_formula:.4f} eV")
print(f"its sign-change energy, scattering: {e_exact:.4f} eV")
print(f"angle-law error / current, 1.2 nm: {err_thin:.2e}")
print(f"angle-law error / current, 1.8 nm: {err_thick:.2e}")
print("Reversal voltage with one neglected effect (nan: none to -1.5 V)")
print(f"300 K: {v_warm:.4f} V")
print(f"finite transparency, 90 degrees: {v_full:.4f} V")
print(f"uniform lowering by midpoint image energy {image:.3f} eV, edges kept sharp (permittivity {eps_fast}): {v_image:.3f} V")
print(f"screening length: {screen:.4f} nm (permittivity {eps_static})")
print(f"electrode voltage fraction {drop:.3f}: {v_screen:.3f} V")
print(f"barrier mass 0.3 m: {v_light:.3f} V")
print(f"barrier mass 0.5 m: {v_heavy:.3f} V")
print(f"field at reversal: {field:.2f} MV/cm")
print(f"fraction of rough {breakdown:.0f} MV/cm breakdown: {field / breakdown:.2f}")
print("checks complete")
```

Running it gives:

```
barrier: 1.2 nm, 1.0 eV, mass 0.4 m
Fermi energy majority, minority: 4.5, 0.7 eV
V (V) | Q_P, Q_AP, torque/sin, J_P, J_AP (all 1e3 A/cm^2)
-0.8 | -639.5, -846.2, 103.4, -2634, -2598
-0.6 | -456.8, -424.5, -16.17, -1700, -1641
-0.4 | -290.9, -172, -59.46, -1018, -966.2
-0.2 | -141.3, -40.6, -50.36, -476.6, -447.7
+0.2 | 141.3, -40.6, 90.97, 476.6, 447.7
+0.4 | 290.9, -172, 231.4, 1018, 966.2
+0.6 | 456.8, -424.5, 440.7, 1700, 1641
+0.8 | 639.5, -846.2, 742.8, 2634, 2598
reversal voltage: -0.6386 V
quadrature shift of it: 1.7e-14 V
Q_P, Q_AP there: -4.9135e+05, -4.9135e+05 A/cm^2
J++, J+- there: -1.1738e+06, -6.5347e+05 A/cm^2
J-+, J-- there: -1.1448e+06, -6.8241e+05 A/cm^2
0.1 V beyond: torque/sin 5.654e+04 A/cm^2
same torque: 1.861e-04 erg/cm^2
small-bias a1: 3.499e+05 A/(cm^2 V)
small-bias a2: 4.98e+05 A/(cm^2 V^2)
quadratic estimate -a1/a2: -0.703 V
low-bias magnetoresistance: 6.83 %
left polarization at E=0: 0.0737
left polarization at E=0.4 eV: -0.0768
its sign-change energy, formula: 0.1853 eV
its sign-change energy, scattering: 0.2406 eV
angle-law error / current, 1.2 nm: 2.52e-05
angle-law error / current, 1.8 nm: 5.37e-07
Reversal voltage with one neglected effect (nan: none to -1.5 V)
300 K: -0.6272 V
finite transparency, 90 degrees: -0.6385 V
uniform lowering by midpoint image energy 0.277 eV, edges kept sharp (permittivity 3.0): -0.362 V
screening length: 0.0741 nm (permittivity 9.0)
electrode voltage fraction 0.526: -0.753 V
barrier mass 0.3 m: -0.883 V
barrier mass 0.5 m: -0.447 V
field at reversal: 5.32 MV/cm
fraction of rough 10 MV/cm breakdown: 0.53
checks complete
```
